# Concentration-Squared Zinc Diffusion in p-Type GaAs with Equilibrium Neutral Gallium Vacancies: test program

```python
"""Zinc diffusion in p-type GaAs by interstitial-substitutional exchange.

Result under test: with Zn_i(+) + V_Ga(0) <-> Zn_s(-) + 2 h(+) in local
equilibrium and neutral vacancies at fixed concentration C_V,
    D_eff = 2 D_i K C_s^2 / C_V      for C_s >> n_i,
where C_s, C_i are substitutional and interstitial zinc concentrations,
p is the hole concentration, n_i the intrinsic carrier concentration,
D_i the interstitial diffusivity and K = C_i C_V / (C_s p^2).
For a fixed dose Q this gives C_s = C0 sqrt(1 - x^2/xf^2).
Lengths are in cm and concentrations in cm^-3 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar, brentq
from scipy.sparse import diags, kron, csc_matrix

# ---------- rough, round model parameters ----------
T = 900.0 + const.zero_Celsius       # K
n_i = 2e17                           # cm^-3
D_i = 1e-6                           # cm^2/s
C_V = 1e16                           # cm^-3
K = 5e-27                            # cm^3
dose = 1e15                          # cm^-2
t_anneal = 3600.0                    # s
capture_radius = 0.25e-7             # cm
eps_r = 13.0
hole_mass = 0.5                      # in electron masses

V_T = const.k * T / const.e          # thermal voltage, V
eps = eps_r * const.epsilon_0 / 100  # F/cm
A = 2 * D_i * K / C_V                # D_eff = A C_s^2


def holes(C):
    return C / 2 + np.sqrt(C**2 / 4 + n_i**2)


def D_general(C):
    p = holes(C)
    return D_i * K * p**2 / C_V * (1 + C / (p + n_i**2 / p))


def source_solution(t):
    C0 = np.sqrt(2 * dose / (np.pi * np.sqrt(A * t)))
    return C0, 2 * C0 * np.sqrt(A * t)


def profile(x, t):
    C0, xf = source_solution(t)
    return C0 * np.sqrt(np.maximum(1 - (x / xf)**2, 0))


C0, xf = source_solution(t_anneal)

# ---------- mass action from minimization of the free energy ----------
# Dimensionless ideal solution; vacancies are given to a reservoir whose
# chemical potential is that of vacancy concentration v.
K_model = 10.0


def interstitials_at_minimum(total, v):
    def free_energy(log_x):
        x = np.exp(log_x)
        conc = np.array([x, total - x, total - 2 * x])
        ideal = np.sum(conc * (np.log(conc) - 1))
        return ideal + x * (np.log(v) - np.log(K_model))
    best = minimize_scalar(free_energy, bounds=(np.log(total) - 14,
                           np.log(total) - 1), method="bounded",
                           options={"xatol": 1e-9})
    return np.exp(best.x)


for total, v in [(0.01, 1.0), (0.02, 1.0), (0.02, 0.5)]:
    x = interstitials_at_minimum(total, v)
    K_found = x * v / ((total - x) * (total - 2 * x)**2)
    assert abs(K_found / K_model - 1) < 1e-3

# ---------- field and flux from Poisson's equation ----------
length = 4e-4
x = np.linspace(0, length, 2001)
h = x[1] - x[0]
C = C0 * (0.55 + 0.45 * np.cos(np.pi * x / length))
u = -np.arcsinh(C / (2 * n_i))       # potential in units of V_T
q = const.e / (eps * V_T)
for iteration in range(30):
    left = np.r_[u[1], u[:-1]]
    right = np.r_[u[1:], u[-2]]
    residual = ((left - 2 * u + right) / h**2
                - q * (2 * n_i * np.sinh(u) + C))
    bands = np.zeros((3, len(x)))
    bands[0, 1:] = 1 / h**2
    bands[0, 1] = 2 / h**2
    bands[1] = -2 / h**2 - 2 * q * n_i * np.cosh(u)
    bands[2, :-1] = 1 / h**2
    bands[2, -2] = 2 / h**2
    step = solve_banded((1, 1), bands, -residual)
    u += step
    if np.max(np.abs(step)) < 1e-10:
        break
assert np.max(np.abs(step)) < 1e-8
p_poisson = n_i * np.exp(-u)
C_int = K * C * p_poisson**2 / C_V
dC = np.gradient(C, x)
D_diffusion_only = D_i * np.gradient(C_int, x) / dC
D_poisson = D_diffusion_only + D_i * C_int * np.gradient(u, x) / dC
inside = np.sin(np.pi * x / length) > 0.2
assert np.max(np.abs(D_poisson / D_general(C) - 1)[inside]) < 0.01
extrinsic = inside & (C > 10 * n_i)
assert np.max(np.abs(D_poisson / (A * C**2) - 1)[extrinsic]) < 0.02
exponent = np.polyfit(np.log(C[extrinsic]), np.log(D_poisson[extrinsic]), 1)[0]
assert abs(exponent - 2) < 0.03
field_ratio = np.mean((D_diffusion_only / D_poisson)[extrinsic])
assert abs(field_ratio - 1.5) < 0.03

# ---------- two-species simulation, without any effective diffusivity ----------
# Units here: micrometre, second, 1e18 cm^-3; y is C_i over K (1e18)^3 / C_V.
unit = 1e18
cells = 120
dx = 5.0 / cells
x_um = (np.arange(cells) + 0.5) * dx
r = K * unit**2 / C_V
capture_rate = 4 * np.pi * capture_radius * D_i * C_V


def bernoulli(v):
    small = np.abs(v) < 1e-5
    safe = np.where(small, 1.0, v)
    return np.where(small, 1 - v / 2, safe / np.expm1(safe))


def simulate(intrinsic, rate):
    nu = intrinsic / unit

    def hole_density(s, y):
        net = s - r * y
        return net / 2 + np.sqrt(net**2 / 4 + nu**2)

    def rhs(t, z):
        s, y = z[0::2], z[1::2]
        p = hole_density(s, y)
        v = np.diff(np.log(p))
        flux = np.zeros(cells + 1)
        flux[1:-1] = -(D_i * 1e8 / dx) * (y[1:] * bernoulli(v)
                                          - y[:-1] * bernoulli(-v))
        exchange = rate * (y - s * p**2)
        out = np.empty_like(z)
        out[0::2] = r * exchange
        out[1::2] = -np.diff(flux) / dx - exchange
        return out

    s = np.exp(-(x_um / 0.8)**2)
    s *= dose * 1e4 / unit / (np.sum(s) * dx)
    z0 = np.empty(2 * cells)
    z0[0::2] = s
    z0[1::2] = s * hole_density(s, 0 * s)**2
    near = diags([np.ones(cells - 1), np.ones(cells), np.ones(cells - 1)],
                 [-1, 0, 1])
    pattern = csc_matrix(kron(near, np.ones((2, 2))))
    run = solve_ivp(rhs, (0, t_anneal), z0, method="BDF", rtol=1e-4,
                    atol=1e-6, jac_sparsity=pattern,
                    t_eval=[t_anneal / 4, t_anneal])
    assert run.success
    zinc = np.sum(run.y[0::2] + r * run.y[1::2], axis=0)
    start = np.sum(z0[0::2] + r * z0[1::2])
    assert np.max(np.abs(zinc / start - 1)) < 0.005
    return run.y[0::2, 0] * unit, run.y[0::2, 1] * unit


# Near the ideal limit: few intrinsic carriers and fast capture.
# Tolerances allow for the finite cell width at the steep front.
early, late = simulate(n_i / 4, 100 * capture_rate)
ideal = profile(x_um * 1e-4, t_anneal)
surface_error = late[0] / ideal[0] - 1
profile_error = np.sum(np.abs(late - ideal)) / np.sum(ideal)
time_exponent = np.log(late[0] / early[0]) / np.log(4)
assert abs(surface_error) < 0.03
assert profile_error < 0.06
assert abs(time_exponent + 0.25) < 0.015

# The example's own intrinsic carriers and capture rate.
early_full, late_full = simulate(n_i, capture_rate)
depth_full = np.interp(-unit, -late_full, x_um)
depth_ideal = brentq(lambda z: profile(z, t_anneal) - unit, 0, xf) * 1e4

# ---------- vacancy flux that balances the zinc flux ----------
# Both fluxes vanish at the surface: vacancies consumed near the front are
# those left by zinc nearer the surface.
grid = np.linspace(0, 1.01 * xf, 20001)
dt = 1e-3 * t_anneal
content = [cumulative_trapezoid(profile(grid, t), grid, initial=0)
           for t in (t_anneal - dt, t_anneal + dt)]
zinc_flux = -(content[1] - content[0]) / (2 * dt)
deficit_times_DV = np.trapezoid(zinc_flux, grid) if hasattr(
    np, "trapezoid") else np.trapz(zinc_flux, grid)
assert abs(deficit_times_DV / (A * C0**3 / 3) - 1) < 0.01
D_V_needed = A * C0**3 / 3 / (0.1 * C_V)

# ---------- hole degeneracy ----------
N_v = 2 * (2 * np.pi * hole_mass * const.m_e * const.k * T
           / const.h**2)**1.5 * 1e-6


def fermi_half(eta):
    # substitution energy = w^2 removes the square-root edge
    return 4 / np.sqrt(np.pi) * quad(
        lambda w: w**2 / (1 + np.exp(w**2 - eta)), 0, 8)[0]


def degeneracy_factor(conc):
    eta = brentq(lambda e: fermi_half(e) - conc / N_v, -15, 10)
    slope = (fermi_half(eta + 1e-3) - fermi_half(eta - 1e-3)) / 2e-3
    activity = N_v * np.exp(eta)
    return (activity / conc)**2 * (1 + fermi_half(eta) / slope) / 2


assert abs(degeneracy_factor(1e-4 * N_v) - 1) < 1e-3
degeneracy = degeneracy_factor(C0)

# ---------- Coulomb activity, classical limiting law ----------
screening = np.sqrt(eps * V_T / (const.e * 2 * C0))
log_gamma = -const.e / (8 * np.pi * eps * screening * V_T)
coulomb = np.exp(2 * log_gamma) * (1 + log_gamma / 2)
capture_length = np.sqrt(D_i / capture_rate)

# ---------- output ----------
print(f"temperature: {T:.2f} K; thermal energy: {V_T:.4f} eV")
print(f"intrinsic carrier concentration n_i: {n_i:.1e} cm^-3")
print(f"interstitial diffusivity D_i: {D_i:.1e} cm^2/s")
print(f"neutral vacancy concentration C_V: {C_V:.1e} cm^-3")
print(f"mass-action constant K: {K:.1e} cm^3")
print(f"zinc dose: {dose:.1e} cm^-2; anneal time: {t_anneal:.0f} s")
print(f"coefficient A = 2 D_i K/C_V: {A:.3e} cm^8/s")
for conc in (n_i, 1e18, C0, 1e19):
    print(f"C_s = {conc:.3e} cm^-3: square law {A * conc**2:.3e}, "
          f"general {D_general(conc):.3e} cm^2/s")
print(f"Poisson test: exponent of D_eff in C_s: {exponent:.4f}")
print(f"Poisson test: D without field / D with field: {field_ratio:.4f}")
print(f"surface concentration C0 (closed form): {C0:.3e} cm^-3")
print(f"front depth xf (closed form): {xf * 1e4:.3f} um = {xf * 1e7:.0f} nm")
C0_4, xf_4 = source_solution(4 * t_anneal)
print(f"after 4 times the time: C0 {C0_4:.3e} cm^-3, xf {xf_4 * 1e4:.3f} um")
print(f"near-ideal simulation: surface error {100 * surface_error:.2f} %")
print(f"near-ideal simulation: profile error {100 * profile_error:.2f} %")
print(f"near-ideal simulation: time exponent of C0 {time_exponent:.4f}")
print("simulation with the example's n_i and capture rate:")
print(f"  first-cell concentration: {late_full[0]:.3e} cm^-3")
print(f"  its change from closed form: "
      f"{100 * (late_full[0] / ideal[0] - 1):.2f} %")
print(f"  depth at 1e18 cm^-3: {depth_full:.3f} um "
      f"(closed form {depth_ideal:.3f} um)")
print(f"interstitial fraction C_i/C_s at C0: {K * C0**2 / C_V:.2e}")
print(f"capture radius: {capture_radius * 1e7:.2f} nm; "
      f"capture length: {capture_length * 1e7:.0f} nm")
print(f"capture length / front depth: {capture_length / xf:.3f}")
print(f"relative permittivity: {eps_r:.0f}; hole mass: {hole_mass:.1f} m_e")
print(f"valence-band density of states: {N_v:.2e} cm^-3")
print(f"degeneracy factor on D_eff at C0: {degeneracy:.3f}")
print(f"screening length at C0: {screening * 1e7:.2f} nm")
print(f"Coulomb: ln(activity coefficient) at C0: {log_gamma:.3f}")
print(f"Coulomb factor on D_eff at C0: {coulomb:.3f}")
print(f"Coulomb factor to power 1/4 (depth scale): {coulomb**0.25:.3f}")
print(f"D_V for about 10 % vacancy deficit at the end of the anneal: {D_V_needed:.2e} cm^2/s")
print("tests ok")
```

Running it gives:

```
temperature: 1173.15 K; thermal energy: 0.1011 eV
intrinsic carrier concentration n_i: 2.0e+17 cm^-3
interstitial diffusivity D_i: 1.0e-06 cm^2/s
neutral vacancy concentration C_V: 1.0e+16 cm^-3
mass-action constant K: 5.0e-27 cm^3
zinc dose: 1.0e+15 cm^-2; anneal time: 3600 s
coefficient A = 2 D_i K/C_V: 1.000e-48 cm^8/s
C_s = 2.000e+17 cm^-3: square law 4.000e-14, general 7.578e-14 cm^2/s
C_s = 1.000e+18 cm^-3: square law 1.000e-12, general 1.040e-12 cm^2/s
C_s = 3.257e+18 cm^-3: square law 1.061e-11, general 1.065e-11 cm^2/s
C_s = 1.000e+19 cm^-3: square law 1.000e-10, general 1.000e-10 cm^2/s
Poisson test: exponent of D_eff in C_s: 1.9880
Poisson test: D without field / D with field: 1.4972
surface concentration C0 (closed form): 3.257e+18 cm^-3
front depth xf (closed form): 3.909 um = 3909 nm
after 4 times the time: C0 2.303e+18 cm^-3, xf 5.528 um
near-ideal simulation: surface error -0.05 %
near-ideal simulation: profile error 0.23 %
near-ideal simulation: time exponent of C0 -0.2462
simulation with the example's n_i and capture rate:
  first-cell concentration: 3.314e+18 cm^-3
  its change from closed form: 1.74 %
  depth at 1e18 cm^-3: 3.573 um (closed form 3.720 um)
interstitial fraction C_i/C_s at C0: 5.31e-06
capture radius: 0.25 nm; capture length: 178 nm
capture length / front depth: 0.046
relative permittivity: 13; hole mass: 0.5 m_e
valence-band density of states: 6.86e+19 cm^-3
degeneracy factor on D_eff at C0: 1.043
screening length at C0: 3.34 nm
Coulomb: ln(activity coefficient) at C0: -0.164
Coulomb factor on D_eff at C0: 0.661
Coulomb factor to power 1/4 (depth scale): 0.902
D_V for about 10 % vacancy deficit at the end of the anneal: 1.15e-08 cm^2/s
tests ok
```
